**Weibull slope and the number of defects a breakdown path needs**

The program tests the statement that the Weibull slope β equals α times the mean number of generated defects needed by the broken paths, where α is the growth exponent of the defect probability q = (t/τ)^α. For straight columns of N cells, with bridging-pore probability b, solid-cell probability s and f = b + sq, this becomes β = αN(1 − b/f)/(1 − (b/f)^N), once devices shorted at time zero are removed. A Monte Carlo simulation of cell failure times asserts the survival law and the slope: it finds 0.827 from the failure times, 0.815 from the counted solid cells and 0.816 from the formula. With blocking pores alone, the simulated slope is 1.515, against αN = 1.5. Exact enumeration of small lattices asserts the link between slope and essential defects, including a map whose easiest path is crooked. In the worked example, which assumes that defect generation does not depend on the local field, the slope at 63.2 % failed drops from 2.5 in the dense film to 1.43 in the porous one, and it approaches α = 0.5 in the early tail. The output also sizes sidesteps, pore clustering, spacing variation and tunnelling across an empty pore. Its crowding lines use the field beside one isolated conducting sphere, 1.25 times the mean, and so greatly understate field crowding in a column: at fixed voltage, the k solid cells of a column whose other cells are bridging pores bear N/k times the mean field. With the program's field acceleration of 4 cm/MV, the porous slope at 63.2 % failed is then 1.17 at 0.125 MV/cm and 0.50 at 1 MV/cm. Spacing variation alone can lower the slope of a dense film to about 1.1 at 4 MV/cm, so a low slope does not by itself identify pores as the cause.

## Numerical check

```python
"""
Result under test: in a porous dielectric the Weibull slope of breakdown times is
    beta = alpha * (mean number of generated defects needed by the broken paths).
Independent straight columns, after removal of devices shorted at time zero:
    beta = alpha*N*(1-b/f)/(1-(b/f)**N),   f = b + s*q,   q = (t/tau)**alpha
N: cells across the gap; M: number of columns; alpha: defect-growth exponent;
b, c, s: probabilities that a cell is a bridging pore (conducts from the start),
a blocking pore (never conducts) or solid; q: probability that a solid cell is
defective; f: probability that a cell conducts; F: fraction of devices failed.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

ALPHA = 0.5


def slope_formula(b, f, n):
    return ALPHA * n * (1 - b / f) / (1 - (b / f) ** n)


# ---------- Monte Carlo from individual cell failure times (tau = 1) ----------
rng = np.random.default_rng(7)
MC_M, MC_N = 200, 3


def simulate(b, c, q_mid):
    """Breakdown times of unshorted devices; solid-cell counts of broken columns."""
    t_mid = q_mid ** (1 / ALPHA)
    device_times, counts = [], []
    for _ in range(20):
        kind = rng.random((1000, MC_M, MC_N))
        times = rng.random(kind.shape) ** (1 / ALPHA)
        bridging = kind < b
        times[bridging] = 0.0
        times[kind > 1 - c] = np.inf
        column = times.max(axis=2)
        device_times.append(column.min(axis=1))
        broken = (column > 0) & (column <= t_mid)
        counts.append((~bridging).sum(axis=2)[broken])
    device_times = np.concatenate(device_times)
    return device_times[device_times > 0], np.concatenate(counts)


def empirical_slope(times, q_low, q_high):
    t = np.array([q_low, q_high]) ** (1 / ALPHA)
    weibit = [math.log(-math.log(np.mean(times > x))) for x in t]
    return (weibit[1] - weibit[0]) / math.log(t[1] / t[0])


mc_b, mc_c, mc_q = 0.10, 0.20, 0.12
mc_times, mc_counts = simulate(mc_b, mc_c, mc_q)
mc_f = mc_b + (1 - mc_b - mc_c) * mc_q
survival_theory = ((1 - mc_f ** MC_N) / (1 - mc_b ** MC_N)) ** MC_M
survival_mc = np.mean(mc_times > mc_q ** (1 / ALPHA))
sigma = math.sqrt(survival_theory * (1 - survival_theory) / len(mc_times))
assert abs(survival_mc - survival_theory) < 4.5 * sigma
mc_slope = empirical_slope(mc_times, 0.10, 0.14)
mc_alpha_k = ALPHA * mc_counts.mean()
mc_formula = slope_formula(mc_b, mc_f, MC_N)
assert abs(mc_slope - mc_alpha_k) < 0.07      # sampling noise of the weibits
assert abs(mc_alpha_k - mc_formula) < 0.02
block_times, _ = simulate(0.0, 0.30, 0.25)    # pores that never conduct
block_slope = empirical_slope(block_times, 0.21, 0.29)
assert abs(block_slope - ALPHA * MC_N) < 0.10


# ---------- exact enumeration of small lattices with sideways links ----------
def build_lattice(layers, nx, ny):
    cells = list(itertools.product(range(layers), range(nx), range(ny)))
    links = [[j for j, v in enumerate(cells)
              if sum(abs(x - y) for x, y in zip(u, v)) == 1] for u in cells]
    masks = [sum(1 << j for j in row) for row in links]
    first = sum(1 << i for i, u in enumerate(cells) if u[0] == 0)
    last = sum(1 << i for i, u in enumerate(cells) if u[0] == layers - 1)
    spans = []
    for state in range(1 << len(cells)):
        reach, previous = state & first, -1
        while reach != previous:
            previous = reach
            for i in range(len(cells)):
                if previous >> i & 1:
                    reach |= masks[i] & state
        spans.append(bool(reach & last))
    return cells, links, spans


def failure_and_essential(lattice, bridges, q):
    """Failure probability and mean number of essential defects when broken."""
    cells, _, spans = lattice
    fixed = sum(1 << cells.index(u) for u in bridges)
    solid = [i for i, u in enumerate(cells) if u not in bridges]
    total = weighted = 0.0
    for state, connected in enumerate(spans):
        if not connected or state & fixed != fixed:
            continue
        defects = [i for i in solid if state >> i & 1]
        weight = q ** len(defects) * (1 - q) ** (len(solid) - len(defects))
        total += weight
        weighted += weight * sum(not spans[state ^ (1 << i)] for i in defects)
    return total, weighted / total


def fewest_solid_cells(lattice, bridges):
    cells, links, _ = lattice
    cost = [0 if u in bridges else 1 for u in cells]
    best = [cost[i] if u[0] == 0 else 99 for i, u in enumerate(cells)]
    for _ in cells:
        for i in range(len(cells)):
            best[i] = min([best[i]] + [best[j] + cost[i] for j in links[i]])
    top = max(u[0] for u in cells)
    return min(best[i] for i, u in enumerate(cells) if u[0] == top)


def lattice_slope(lattice, bridges, q):
    t, h = q ** (1 / ALPHA), 1e-4
    weibit = [math.log(-math.log1p(-failure_and_essential(
        lattice, bridges, (t * math.exp(x)) ** ALPHA)[0])) for x in (-h, h)]
    return (weibit[1] - weibit[0]) / (2 * h)


sheet = build_lattice(4, 3, 1)
pore_maps = {
    "no pores": set(),
    "two pores in line": {(1, 0, 0), (2, 0, 0)},
    "crooked pore chain": {(0, 0, 0), (1, 0, 0), (1, 1, 0), (2, 1, 0)},
}
map_results = {}
for name, bridges in pore_maps.items():
    k_min = fewest_solid_cells(sheet, bridges)
    early = lattice_slope(sheet, bridges, 1e-5)
    assert abs(early - ALPHA * k_min) < 1e-3
    failed, essential = failure_and_essential(sheet, bridges, 0.2)
    later = lattice_slope(sheet, bridges, 0.2)
    factor = failed / ((1 - failed) * -math.log1p(-failed))
    assert abs(later - ALPHA * essential * factor) < 1e-5
    map_results[name] = (k_min, early, failed, essential, later)
# Crooked chain beats every straight column, which needs at least two defects.
assert map_results["crooked pore chain"][0] == 1

# One-sidestep paths: ordered neighbouring column pairs times interior layers.
for layers, nx, ny in ((4, 3, 1), (3, 2, 2)):
    lattice = build_lattice(layers, nx, ny)
    columns = nx * ny
    pairs = 2 * ((nx - 1) * ny + nx * (ny - 1))
    spanning = sum(ok for state, ok in enumerate(lattice[2])
                   if state.bit_count() == layers + 1)
    straight = columns * (columns * layers - layers)
    assert spanning - straight == pairs * (layers - 2)

# ---------- worked example: round parameters, q independent of local field ----------
spacing, cell, length, height = 10.0, 2.0, 1.0e6, 20.0       # nm
N = round(spacing / cell)
M = length / cell * height / cell
porosity, bridging_share = 0.20, 0.10
b = porosity * bridging_share
c = porosity - b
s = 1 - porosity


def plain(q, bridge=b, solid=s):
    return (bridge + solid * q) ** N


def quantile(column, failed):
    """Solid-cell defect probability q at a failed fraction of screened devices."""
    target = -math.log1p(-failed)
    return math.exp(brentq(lambda x: M * (column(math.exp(x)) - column(0.0))
                           - target, math.log(1e-12), 0.0, xtol=1e-13))


def slope_at(column, failed):
    q, h = quantile(column, failed), 1e-4
    hazard = [column(q * math.exp(x)) - column(0.0) for x in (-h, h)]
    return ALPHA * math.log(hazard[1] / hazard[0]) / (2 * h)


def dense(q):
    return plain(q, 0.0, 1.0)


def blocking_only(q):
    return plain(q, 0.0, s)


F63 = 1 - math.exp(-1)
levels = {"63.2 %": F63, "10 %": 0.1, "1 %": 0.01, "100 ppm": 1e-4}
slopes = {name: slope_at(plain, level) for name, level in levels.items()}
for name, level in levels.items():
    f_level = b + s * quantile(plain, level)
    assert abs(slopes[name] - slope_formula(b, f_level, N)) < 1e-4
assert abs(slope_at(plain, 1e-7) - ALPHA) < 1e-3             # early-tail limit
assert abs(slope_at(dense, F63) - ALPHA * N) < 1e-5
assert abs(slope_at(blocking_only, F63) - ALPHA * N) < 1e-5

q63, q63_dense = quantile(plain, F63), quantile(dense, F63)
f63 = b + s * q63
shares = np.array([math.comb(N, k) * b ** (N - k) * (s * q63) ** k
                   for k in range(1, N + 1)])
shares /= shares.sum()
mean_k = float(shares @ np.arange(1, N + 1))
assert abs(ALPHA * mean_k - slopes["63.2 %"]) < 1e-5


def time_ratio(column, level_a, level_b):
    return (quantile(column, level_a) / quantile(column, level_b)) ** (1 / ALPHA)


tail_true = time_ratio(plain, 1e-4, F63)
tail_line = (-math.log1p(-1e-4)) ** (1 / slopes["63.2 %"])

# ---------- neglected effects ----------
sidestep = 4 * (N - 2)


def lateral(q):
    f = b + s * q
    return f ** N * (1 + sidestep * f)


def lateral_dense(q):
    return q ** N * (1 + sidestep * q)


def clustered(q, repeat):
    """repeat: chance that the cell after a bridging one is bridging too."""
    defective = s * q / (1 - b)
    fresh = b * (1 - repeat) / (1 - b)
    vector = np.array([b, (1 - b) * defective])
    step = np.array([[repeat, (1 - repeat) * defective],
                     [fresh, (1 - fresh) * defective]])
    return float((vector @ np.linalg.matrix_power(step, N - 1)).sum())


assert abs(clustered(0.03, b) / plain(0.03) - 1) < 1e-10
repeat = 2 * b


def cluster_column(q):
    return clustered(q, repeat)


# Field on the axis of an isolated conducting sphere, one cell from its centre.
# This understates crowding in a column: at fixed voltage, k solid cells in line
# with N-k bridging pores bear N/k times the mean field.
radius = cell / 2


def potential(x, y, z):
    r = math.sqrt(x * x + y * y + z * z)
    return -z * (1 - (radius / r) ** 3)


h = 1e-3
point = np.array([0.7, 0.4, 1.5])
laplacian = sum(potential(*(point + h * e)) + potential(*(point - h * e))
                - 2 * potential(*point) for e in np.eye(3)) / h ** 2
assert abs(laplacian) < 1e-5
assert abs(potential(0.6 * radius, 0.0, 0.8 * radius)) < 1e-12
crowding = -(potential(0, 0, cell + h) - potential(0, 0, cell - h)) / (2 * h)
assert abs(crowding - (1 + 2 * (radius / cell) ** 3)) < 1e-5

gamma = 4.0                                  # cm/MV, time ~ exp(-gamma*field)
use_field, stress_field = 1.0, 4.0           # MV/cm


def crowded_column(field):
    gain = math.exp(ALPHA * gamma * field * (crowding - 1))

    def column(q):
        return sum(math.comb(N, k) * b ** (N - k)
                   * (s * q * (gain if k < N else 1.0)) ** k for k in range(N + 1))
    return gain, column


gain_use, crowd_use = crowded_column(use_field)
gain_stress, crowd_stress = crowded_column(stress_field)

spacing_sd = 0.5                             # nm, device to device


def dense_slope_with_spread(log_time_sd):
    x = np.linspace(-8, 8, 4001)
    weights = np.exp(-x * x / 2)
    weights /= weights.sum()

    def weibit(log_t):
        survive = weights @ np.exp(-np.exp(ALPHA * N * (log_t + log_time_sd * x)))
        return math.log(-math.log(survive))
    root = brentq(weibit, -5, 1.5)
    return (weibit(root + 1e-4) - weibit(root - 1e-4)) / 2e-4


assert abs(dense_slope_with_spread(0.0) - ALPHA * N) < 1e-5
spread_use = gamma * use_field * spacing_sd / spacing
spread_stress = gamma * stress_field * spacing_sd / spacing

# Tunnelling across an empty pore; decay rate checked by wave matching.
barrier = 4.0                                # eV above the electron energy
kappa = math.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
k_wave = math.sqrt(2 * const.m_e * 1.0 * const.e) / const.hbar * 1e-9


def transmission(width):
    d = math.exp(-kappa * width)
    matrix = np.array([[-1, 1, d, 0], [1j * k_wave, -kappa, kappa * d, 0],
                       [0, d, 1, -1], [0, -kappa * d, kappa, -1j * k_wave]])
    return abs(np.linalg.solve(matrix, [1, 1j * k_wave, 0, 0])[3]) ** 2


decay = -math.log(transmission(1.2) / transmission(1.0)) / 0.2
assert abs(decay / (2 * kappa) - 1) < 1e-4

# ---------- output ----------
print(f"MC test (N={MC_N}, M={MC_M}, b={mc_b}, c={mc_c}): survival "
      f"{survival_mc:.4f}, theory {survival_theory:.4f}")
print(f"MC slope {mc_slope:.3f}; alpha*counted k {mc_alpha_k:.3f}; "
      f"formula {mc_formula:.3f}")
print(f"MC blocking pores only: slope {block_slope:.3f}; alpha*N {ALPHA*MC_N:.3f}")
print("Lattice 4 layers x 3 columns, sideways links allowed:")
for name, (k_min, early, failed, essential, later) in map_results.items():
    print(f" {name}: k_min {k_min}, early slope {early:.4f}")
    print(f"  at q=0.2: F {failed:.4f}, essential {essential:.3f}, slope {later:.3f}")
print(f"Spacing {spacing:.0f} nm, cell {cell:.0f} nm, length {length*1e-6:.0f} mm, "
      f"height {height:.0f} nm")
print(f"N = {N}, M = {M:.2e}, alpha = {ALPHA}")
print(f"Porosity {porosity:.2f}: bridging b {b:.3f}, blocking c {c:.3f}, solid s {s:.2f}")
print(f"Expected shorted columns at time zero: {M*b**N:.4f}")
print(f"Devices shorted at time zero: {100*(1-math.exp(-M*b**N)):.2f} %")
print(f"Shorted columns if all pores bridged: {M*porosity**N:.0f}")
print(f"Largest b for 1 % shorted devices: {(-math.log(0.99)/M)**(1/N):.4f}")
print(f"Expected columns needing one defect: {M*N*b**(N-1)*s:.2f}")
print(f"At 63.2 %: q {q63:.5f}, f {f63:.5f}, b/f {b/f63:.4f}; dense q {q63_dense:.5f}")
print("Shares of broken columns, k=1..5: " + ", ".join(f"{x:.3f}" for x in shares))
print(f"Mean k in broken columns at 63.2 %: {mean_k:.3f}")
for name, value in slopes.items():
    print(f"Porous slope at {name} failed: {value:.3f}")
print(f"Dense slope {slope_at(dense, F63):.3f}; blocking-only slope "
      f"{slope_at(blocking_only, F63):.3f}")
print(f"Naive slope alpha*N*(1-porosity): {ALPHA*N*s:.3f}")
print(f"t63 porous/dense: {(q63/q63_dense)**(1/ALPHA):.3f}")
print(f"t63 blocking-only/dense: "
      f"{(quantile(blocking_only, F63)/q63_dense)**(1/ALPHA):.3f}")
print(f"t(90 %)/t(10 %): porous {time_ratio(plain, .9, .1):.2f}, "
      f"dense {time_ratio(dense, .9, .1):.2f}")
print(f"t(100 ppm)/t63: porous {tail_true:.2e}, dense {time_ratio(dense, 1e-4, F63):.2e}")
print(f"Same from straight line at 63.2 % slope: {tail_line:.2e}")
print(f"Straight line overestimates t(100 ppm) by factor {tail_line/tail_true:.0f}")
print("Neglected effects (slopes at 63.2 % failed):")
print(f" Sidesteps: porous {slope_at(lateral, F63):.3f}, dense "
      f"{slope_at(lateral_dense, F63):.3f}; first-order term {sidestep*f63:.3f}")
print(f" Clustering (repeat chance {repeat:.2f}): slope {slope_at(cluster_column, F63):.3f}, "
      f"shorted devices {100*(1-math.exp(-M*cluster_column(0.0))):.1f} %")
print(f" Field beside isolated conducting sphere: {crowding:.3f} x mean; gamma {gamma:.0f} cm/MV")
print(f" Isolated-sphere crowding at {use_field:.0f} MV/cm: q gain {gain_use:.2f}, "
      f"slope {slope_at(crowd_use, F63):.3f}")
print(f" Isolated-sphere crowding at {stress_field:.0f} MV/cm: q gain {gain_stress:.2f}, "
      f"slope {slope_at(crowd_stress, F63):.3f}")
print(f" Spacing sd {spacing_sd} nm: ln-time sd {spread_use:.2f} (use), "
      f"{spread_stress:.2f} (stress)")
print(f" Dense film with that spread: slope {dense_slope_with_spread(spread_use):.3f} "
      f"(use), {dense_slope_with_spread(spread_stress):.3f} (stress)")
print(f" Empty {cell:.0f} nm pore, {barrier:.0f} eV barrier: exponent {2*kappa*cell:.1f}, "
      f"factor {math.exp(-2*kappa*cell):.1e}")
print("all assertions hold")
```

Printed output:

```
MC test (N=3, M=200, b=0.1, c=0.2): survival 0.3529, theory 0.3500
MC slope 0.827; alpha*counted k 0.815; formula 0.816
MC blocking pores only: slope 1.515; alpha*N 1.500
Lattice 4 layers x 3 columns, sideways links allowed:
 no pores: k_min 4, early slope 2.0000
  at q=0.2: F 0.0068, essential 4.179, slope 2.097
 two pores in line: k_min 2, early slope 1.0000
  at q=0.2: F 0.0582, essential 2.321, slope 1.196
 crooked pore chain: k_min 1, early slope 0.5000
  at q=0.2: F 0.2627, essential 1.169, slope 0.684
Spacing 10 nm, cell 2 nm, length 1 mm, height 20 nm
N = 5, M = 5.00e+06, alpha = 0.5
Porosity 0.20: bridging b 0.020, blocking c 0.180, solid s 0.80
Expected shorted columns at time zero: 0.0160
Devices shorted at time zero: 1.59 %
Shorted columns if all pores bridged: 1600
Largest b for 1 % shorted devices: 0.0182
Expected columns needing one defect: 3.20
At 63.2 %: q 0.03234, f 0.04588, b/f 0.4360; dense q 0.04573
Shares of broken columns, k=1..5: 0.104, 0.268, 0.347, 0.224, 0.058
Mean k in broken columns at 63.2 %: 2.865
Porous slope at 63.2 % failed: 1.433
Porous slope at 10 % failed: 0.959
Porous slope at 1 % failed: 0.602
Porous slope at 100 ppm failed: 0.501
Dense slope 2.500; blocking-only slope 2.500
Naive slope alpha*N*(1-porosity): 2.000
t63 porous/dense: 0.500
t63 blocking-only/dense: 1.562
t(90 %)/t(10 %): porous 11.65, dense 3.43
t(100 ppm)/t63: porous 9.29e-07, dense 2.51e-02
Same from straight line at 63.2 % slope: 1.61e-03
Straight line overestimates t(100 ppm) by factor 1738
Neglected effects (slopes at 63.2 % failed):
 Sidesteps: porous 1.434, dense 2.668; first-order term 0.551
 Clustering (repeat chance 0.04): slope 0.963, shorted devices 22.6 %
 Field beside isolated conducting sphere: 1.250 x mean; gamma 4 cm/MV
 Isolated-sphere crowding at 1 MV/cm: q gain 1.65, slope 1.382
 Isolated-sphere crowding at 4 MV/cm: q gain 7.39, slope 1.377
 Spacing sd 0.5 nm: ln-time sd 0.20 (use), 0.80 (stress)
 Dense film with that spread: slope 2.228 (use), 1.112 (stress)
 Empty 2 nm pore, 4 eV barrier: exponent 41.0, factor 1.6e-18
all assertions hold
```
